**Weibull slope of a two-stage breakdown time**

The program tests that the sum of two independent Weibull times, with scales \(\eta_1,\eta_2\) and slopes \(\beta_1,\beta_2\), has an early-failure slope \(B=\beta_1+\beta_2\). Here \(T_1\) is the time to the first breakdown spot, \(T_2\) the growth time of its filament, and \(F\) the distribution function of their sum. The convolution is compared with random sampling at three times. For three pairs of slopes, the program asserts the tail law, the two-sided bounds on the local slope, the double series and the first correction to the slope. It also asserts the Poisson formula for many spots against direct simulation, and the tail behaviour under complete dependence, common lognormal spread, time-zero defects and dead time. For slopes 0.9 and 1.3, the output shows the local slope rising from 1.55 at 1000 s to 2.20 at 0.1 s. The time at which 100 ppm of chips fail under stress is 0.027 s, against 0.00037 s from a line through the 10% and 90% points.

## Numerical verification

```python
"""Early-failure slope of progressive breakdown.

Result under test: if T = T1 + T2 with independent Weibull times
(scales eta1, eta2; shapes beta1, beta2), then the local Weibull slope
S = d ln(-ln(1-F)) / d ln t tends to B = beta1 + beta2 as t -> 0, with
B exp(-eps) <= S <= B exp(eps + min(x1, x2)),
x_i = (t/eta_i)**beta_i and eps = x1 + x2.
T1: start of a breakdown spot.  T2: growth of its filament to failure.
F: distribution function of T.  Times are in seconds.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge
from scipy.optimize import brentq
from scipy.special import gamma, gammaln

nodes, weights = np.polynomial.legendre.leggauss(200)
nodes, weights = (nodes + 1) / 2, weights / 2


def cdf(t, scale, shape):
    return -np.expm1(-(t / scale) ** shape)


def hazard(t, scale, shape):
    return shape / scale * (t / scale) ** (shape - 1)


def pdf(t, scale, shape):
    return hazard(t, scale, shape) * np.exp(-(t / scale) ** shape)


def convolve(first, second, t):
    """Integral of first(s) second(t-s) over 0 < s < t.

    Each half is mapped by s = (t/2) w**8, which removes end singularities.
    """
    s = t / 2 * nodes ** 8
    ds = t / 2 * 8 * nodes ** 7 * weights
    return np.sum(ds * (first(s) * second(t - s) + first(t - s) * second(s)))


def sum_cdf(t, p):
    return convolve(lambda s: pdf(s, p[0], p[1]),
                    lambda s: cdf(s, p[2], p[3]), t)


def sum_pdf(t, p):
    return convolve(lambda s: pdf(s, p[0], p[1]),
                    lambda s: pdf(s, p[2], p[3]), t)


def many_spot_cdf(t, p):
    """Poisson spots, all growing independently in one device."""
    mean = convolve(lambda s: hazard(s, p[0], p[1]),
                    lambda s: cdf(s, p[2], p[3]), t)
    return -np.expm1(-mean)


def local_slope(distribution, t, h=1e-3):
    up, down = [np.log(-np.log1p(-distribution(t * np.exp(d))))
                for d in (h, -h)]
    return (up - down) / (2 * h)


def quantile(distribution, q):
    root = brentq(lambda y: np.log(distribution(np.exp(y)) / q),
                  np.log(1e-9), np.log(1e4), xtol=1e-12)
    return np.exp(root)


def beta_factor(b1, b2):
    return gamma(1 + b1) * gamma(1 + b2) / gamma(1 + b1 + b2)


def slope_corrections(b1, b2):
    total = b1 + b2
    return [gamma(1 + 2 * b) * gamma(1 + total)
            / (2 * gamma(1 + b) * gamma(1 + total + b)) for b in (b1, b2)]


def series_cdf(t, p, terms=60):
    m = np.arange(1, terms + 1)[:, None]
    n = np.arange(1, terms + 1)[None, :]
    x1, x2 = (t / p[0]) ** p[1], (t / p[2]) ** p[3]
    log_size = (m * np.log(x1) + n * np.log(x2) + gammaln(1 + m * p[1])
                + gammaln(1 + n * p[3]) - gammaln(1 + m * p[1] + n * p[3])
                - gammaln(m + 1) - gammaln(n + 1))
    return np.sum((-1.0) ** (m + n) * np.exp(log_size))


# Chosen model parameters
eta1, beta1, eta2, beta2 = 1000.0, 0.9, 500.0, 1.3
P = (eta1, beta1, eta2, beta2)
B = beta1 + beta2
K = beta_factor(beta1, beta2)
C = K * eta1 ** -beta1 * eta2 ** -beta2


def F(t):
    return sum_cdf(t, P)


# Convolution against random sampling of the sum
rng = np.random.default_rng(7)
count = 2_000_000
sample = eta1 * rng.weibull(beta1, count) + eta2 * rng.weibull(beta2, count)
for t in (100.0, 500.0, 1500.0):
    sigma_mc = np.sqrt(F(t) * (1 - F(t)) / count)
    assert abs(np.mean(sample <= t) - F(t)) < 5 * sigma_mc

# Tail law, slope bounds, series and first correction for several shapes
for b1, b2, t_small in ((0.9, 1.3, 1.0), (0.6, 0.8, 0.01), (2.0, 1.5, 20.0)):
    p = (eta1, b1, eta2, b2)
    total = b1 + b2
    prefactor = beta_factor(b1, b2) * eta1 ** -b1 * eta2 ** -b2
    for t in t_small * np.array([1.0, 5.0, 25.0]):
        x1, x2 = (t / eta1) ** b1, (t / eta2) ** b2
        eps = x1 + x2
        value, density = sum_cdf(t, p), sum_pdf(t, p)
        ratio = value / (prefactor * t ** total)
        assert np.exp(-eps) - 1e-9 <= ratio <= 1 + 1e-9
        slope = local_slope(lambda u: sum_cdf(u, p), t)
        exact = t * density / ((1 - value) * -np.log1p(-value))
        assert abs(slope - exact) < 1e-5
        assert total * np.exp(-eps) - 1e-6 <= slope
        assert slope <= total * np.exp(eps + min(x1, x2)) + 1e-6
    assert abs(series_cdf(500.0, p) / sum_cdf(500.0, p) - 1) < 1e-8
    a1, a2 = slope_corrections(b1, b2)
    deficit = (a1 * b1 * (t_small / eta1) ** b1
               + a2 * b2 * (t_small / eta2) ** b2)
    found = total - local_slope(lambda u: sum_cdf(u, p), t_small)
    assert abs(found / deficit - 1) < 0.05

# Bounds also hold far from the early tail
for t in (100.0, 500.0, 1500.0):
    x1, x2 = (t / eta1) ** beta1, (t / eta2) ** beta2
    S = local_slope(F, t)
    assert B * np.exp(-x1 - x2) < S < B * np.exp(x1 + x2 + min(x1, x2))

# Many spots per device: Poisson formula against direct simulation
devices, t = 400_000, 500.0
spots = rng.poisson((t / eta1) ** beta1, devices)
owner = np.repeat(np.arange(devices), spots)
start = t * rng.random(owner.size) ** (1 / beta1)
done = start + eta2 * rng.weibull(beta2, owner.size) <= t
failed = np.mean(np.bincount(owner[done], minlength=devices) > 0)
many = many_spot_cdf(t, P)
assert abs(failed - many) < 5 * np.sqrt(many * (1 - many) / devices)
assert abs(local_slope(lambda u: many_spot_cdf(u, P), 0.01) - B) < 1e-3

# Stack, fields and failure quantiles
il_nm, hk_nm, k_il, k_hk = 0.8, 1.8, 3.9, 20.0
v_stress, v_use, exponent, temperature = 1.6, 0.9, 40.0, 398.15
eot = il_nm + hk_nm * k_il / k_hk
field_il = 10 * v_stress / eot
t_ppm = quantile(F, 1e-6)
n_devices, chip_target = 1e6, 1e-4
q_device = -np.expm1(np.log1p(-chip_target) / n_devices)
t_chip = quantile(F, q_device)
t_chip_law = (q_device / C) ** (1 / B)
assert abs(t_chip_law / t_chip - 1) < 1e-3
t10, t90 = quantile(F, 0.1), quantile(F, 0.9)
lab_slope = np.log(np.log(0.1) / np.log(0.9)) / np.log(t90 / t10)
t_line = t10 * (np.log1p(-q_device) / np.log(0.9)) ** (1 / lab_slope)
t_first = eta1 * (-np.log1p(-q_device)) ** (1 / beta1)
year = 365.25 * 86400
acceleration = (v_stress / v_use) ** exponent

# Only the first spot of the whole chip may grow: a wrong chip model
P_first = (eta1 * n_devices ** (-1 / beta1), beta1, eta2, beta2)
chip_first = sum_cdf(t_chip, P_first)
slope_first = local_slope(lambda u: sum_cdf(u, P_first), t_chip)

# Common lognormal spread of both scales from thickness variation
spread_nm = 0.02
sigma = exponent * spread_nm / eot
z, wz = np.polynomial.hermite_e.hermegauss(40)
wz = wz / wz.sum()


def F_spread(t):
    return sum(w * F(t * np.exp(-sigma * y)) for y, w in zip(z, wz))


spread_law = np.exp(B ** 2 * sigma ** 2 / 2)
assert abs(F_spread(1e-3) / F(1e-3) / spread_law - 1) < 2e-3
assert abs(local_slope(F_spread, 1e-3) - B) < 2e-3
spread_factor = F_spread(t_chip) / F(t_chip)


# Complete dependence: one exponential variable drives both times
def dependent_time(variable):
    return eta1 * variable ** (1 / beta1) + eta2 * variable ** (1 / beta2)


pair = np.array([1e-25, 2e-25])
slope_dependent = np.log(2) / np.log(np.divide(*dependent_time(pair)[::-1]))
assert abs(slope_dependent - max(beta1, beta2)) < 1e-3
t_ppm_dependent = dependent_time(-np.log1p(-1e-6))

# Devices that already hold a spot at time zero
defects_per_cm2, area_cm2 = 1.0, 1e-8
p_zero = defects_per_cm2 * area_cm2


def F_mixed(t):
    return p_zero * cdf(t, eta2, beta2) + (1 - p_zero) * F(t)


assert abs(local_slope(F_mixed, 1e-12) - beta2) < 1e-3
t_cross = eta1 * (p_zero / K) ** (1 / beta1)
assert abs(F_mixed(t_cross) / F(t_cross) - 2) < 1e-3
mixed_excess = F_mixed(t_chip) / F(t_chip) - 1

# Dead time before growth
dead = 0.5
slope_dead = local_slope(lambda u: F(u - dead), t_ppm)
assert slope_dead > B
assert abs(slope_dead * (1 - dead / t_ppm) / B - 1) < 0.01

# Heating, series resistance, tunnelling, unequal voltage exponents
activation_ev, heating = 0.6, 10.0
speedup = np.exp(activation_ev * charge / k_boltzmann
                 * (1 / temperature - 1 / (temperature + heating)))
heat_factor = F(t_chip * speedup) / F(t_chip)
fail_current, resistance = 1e-5, 1e3
v_drop = fail_current * resistance
slower = (v_stress / (v_stress - v_drop)) ** exponent
series_factor = sum_cdf(t_chip, (eta1, beta1, eta2 * slower, beta2)) / F(t_chip)
tunnel_density = 10.0
tunnel_share = tunnel_density * area_cm2 / fail_current
growth_exponent = 35.0
shrink = (v_stress / v_use) ** (growth_exponent - exponent)
P_use = (eta1, beta1, eta2 * shrink, beta2)
t_unequal = quantile(lambda u: sum_cdf(u, P_use), q_device)

print(f"initiation: slope {beta1}, scale {eta1:.0f} s")
print(f"growth: slope {beta2}, scale {eta2:.0f} s")
print(f"sum of slopes B = {B:.1f}")
print(f"beta-integral factor K = {K:.4f}")
print(f"tail prefactor C = {C:.4e} s^-B")
a1, a2 = slope_corrections(beta1, beta2)
print(f"slope correction coefficients a1, a2 = {a1:.4f}, {a2:.4f}")
for t in (1000.0, 100.0, 10.0, 1.0, 0.1):
    x1, x2 = (t / eta1) ** beta1, (t / eta2) ** beta2
    low = B * np.exp(-x1 - x2)
    high = B * np.exp(x1 + x2 + min(x1, x2))
    print(f"t = {t:g} s: F = {F(t):.3e}, slope = {local_slope(F, t):.4f}, "
          f"bounds {low:.4f} to {high:.4f}")
print(f"SiO2 {il_nm} nm (k {k_il}), HfO2 {hk_nm} nm (k {k_hk:.0f})")
print(f"equivalent oxide thickness = {eot:.3f} nm")
print(f"stress {v_stress} V, use {v_use} V, temperature {temperature} K")
print(f"field in SiO2 = {field_il:.1f} MV/cm")
print(f"field in HfO2 = {field_il * k_il / k_hk:.1f} MV/cm")
print(f"device 1 ppm time, stress = {t_ppm:.3f} s")
print(f"devices per chip = {n_devices:.0e}, chip target = {chip_target:.0e}")
print(f"device failure probability needed = {q_device:.4e}")
print(f"chip time, stress, full convolution = {t_chip:.5f} s")
print(f"chip time, stress, tail law = {t_chip_law:.5f} s")
print(f"10% and 90% times = {t10:.1f} s, {t90:.1f} s")
print(f"slope of line through 10% and 90% = {lab_slope:.3f}")
print(f"chip time from that line = {t_line:.3e} s")
print(f"chip time, first-breakdown criterion = {t_first:.3e} s")
print(f"voltage exponent {exponent:.0f}: acceleration = {acceleration:.3e}")
print(f"chip time at use voltage = {t_chip * acceleration / year:.2f} years")
print(f"chip failure if only first chip spot grows = {chip_first:.3e}")
print(f"slope in that wrong chip model = {slope_first:.3f}")
print(f"many spots / one spot, F ratio at 1 ppm time = "
      f"{many_spot_cdf(t_ppm, P) / F(t_ppm):.5f}")
print(f"many spots / one spot, F ratio at 500 s = {many / F(500.0):.4f}")
print(f"thickness spread {spread_nm} nm: sigma of ln scale = {sigma:.3f}")
print(f"F factor from spread: at chip time {spread_factor:.3f}, "
      f"law {spread_law:.3f}")
print(f"complete dependence: tail slope = {slope_dependent:.3f}")
print(f"complete dependence: 1 ppm time = {t_ppm_dependent:.4f} s")
print(f"time-zero defects {defects_per_cm2:.0f} per cm2: "
      f"device fraction = {p_zero:.0e}")
print(f"their crossover time = {t_cross:.2e} s")
print(f"their relative addition to F at chip time = {mixed_excess:.2e}")
print(f"dead time {dead} s: slope at 1 ppm time = {slope_dead:.3f}")
print(f"heating {heating:.0f} K, {activation_ev} eV: speedup = {speedup:.3f}")
print(f"F factor from heating at chip time = {heat_factor:.3f}")
print(f"failure current = {fail_current * 1e6:.0f} uA, "
      f"series resistance = {resistance:.0f} ohm")
print(f"series voltage drop = {v_drop:.3f} V, F factor = {series_factor:.3f}")
print(f"tunnel current {tunnel_density:.0f} A/cm2: "
      f"share of failure current = {tunnel_share:.3f}")
print(f"growth exponent {growth_exponent:.0f}: chip time at use = "
      f"{t_unequal * acceleration / year:.2f} years")
print("all tests passed")
```

Running it gives:

```
initiation: slope 0.9, scale 1000 s
growth: slope 1.3, scale 500 s
sum of slopes B = 2.2
beta-integral factor K = 0.4629
tail prefactor C = 2.8632e-07 s^-B
slope correction coefficients a1, a2 = 0.3101, 0.3320
t = 1000 s: F = 4.173e-01, slope = 1.5485, bounds 0.0690 to 190.7085
t = 100 s: F = 6.642e-03, slope = 2.1196, bounds 1.7146 to 3.1936
t = 10 s: F = 4.506e-05, slope = 2.1930, bounds 2.1521 to 2.2630
t = 1 s: F = 2.861e-07, slope = 2.1993, bounds 2.1949 to 2.2058
t = 0.1 s: F = 1.806e-09, slope = 2.1999, bounds 2.1994 to 2.2006
SiO2 0.8 nm (k 3.9), HfO2 1.8 nm (k 20)
equivalent oxide thickness = 1.151 nm
stress 1.6 V, use 0.9 V, temperature 398.15 K
field in SiO2 = 13.9 MV/cm
field in HfO2 = 2.7 MV/cm
device 1 ppm time, stress = 1.767 s
devices per chip = 1e+06, chip target = 1e-04
device failure probability needed = 1.0001e-10
chip time, stress, full convolution = 0.02684 s
chip time, stress, tail law = 0.02684 s
10% and 90% times = 390.1 s, 3053.2 s
slope of line through 10% and 90% = 1.499
chip time from that line = 3.732e-04 s
chip time, first-breakdown criterion = 7.743e-09 s
voltage exponent 40: acceleration = 9.888e+09
chip time at use voltage = 8.41 years
chip failure if only first chip spot grows = 2.779e-06
slope in that wrong chip model = 1.311
many spots / one spot, F ratio at 1 ppm time = 1.00103
many spots / one spot, F ratio at 500 s = 1.0859
thickness spread 0.02 nm: sigma of ln scale = 0.695
F factor from spread: at chip time 3.219, law 3.219
complete dependence: tail slope = 1.300
complete dependence: 1 ppm time = 0.0123 s
time-zero defects 1 per cm2: device fraction = 1e-08
their crossover time = 3.04e-06 s
their relative addition to F at chip time = 2.81e-04
dead time 0.5 s: slope at 1 ppm time = 3.067
heating 10 K, 0.6 eV: speedup = 1.535
F factor from heating at chip time = 2.567
failure current = 10 uA, series resistance = 1000 ohm
series voltage drop = 0.010 V, F factor = 0.722
tunnel current 10 A/cm2: share of failure current = 0.010
growth exponent 35: chip time at use = 1.54 years
all tests passed
```
